# Full-contrast lines from a transparent phase grating at quarter Talbot distance: test program

```python
"""
Result under test: a lossless half-duty phase grating (ridges transmit
exp(i*phi), grooves transmit 1) of period p, lit by a unit plane wave, has at
one quarter of the full Talbot distance 2 p^2/wavelength the paraxial intensity
1 + sin(phi) behind ridges and 1 - sin(phi) behind grooves: 2 and 0 for phi=pi/2.
x is measured in periods; ridges fill 0 < x < duty, grooves the rest.
plane = distance / full Talbot distance.  Time factor exp(-i omega t).
"""
import numpy as np
from scipy import constants as const
from scipy.special import fresnel, gamma

pi = np.pi


def fresnel_field(x, plane, phi, duty=0.5, cells=10000):
    """Paraxial field from the Fresnel integral, summed ridge by ridge."""
    x = np.asarray(x, dtype=float)[:, None]
    scale = 1 / np.sqrt(plane)
    left = np.arange(-cells, cells + 1)[None, :]

    def primitive(v):
        sine_part, cosine_part = fresnel(v)
        return cosine_part + 1j * sine_part

    ridges = primitive((left + duty - x) * scale) - primitive((left - x) * scale)
    return 1 + (np.exp(1j * phi) - 1) / (1 + 1j) * ridges.sum(axis=1)


# ---- intensity law at the eighth planes, against the Fresnel integral ----
x_ridge = np.linspace(0.04, 0.46, 14)
x_groove = x_ridge + 0.5
largest_error = 0.0
for eighth in range(1, 8):
    for phi in (0.7, pi / 2, pi):
        swing = np.sin(phi) * np.sin(eighth * pi / 4)
        on_ridge = abs(fresnel_field(x_ridge, eighth / 8, phi))**2
        on_groove = abs(fresnel_field(x_groove, eighth / 8, phi))**2
        error = max(np.max(abs(on_ridge - 1 - swing)),
                    np.max(abs(on_groove - 1 + swing)))
        largest_error = max(largest_error, error)
assert largest_error < 5e-3, largest_error   # finite number of summed cells

bright = abs(fresnel_field(x_ridge, 0.25, pi / 2))**2
dark = abs(fresnel_field(x_groove, 0.25, pi / 2))**2
mean_intensity = (bright.mean() + dark.mean()) / 2
assert abs(mean_intensity - 1) < 2e-3
eighth_bright = abs(fresnel_field(x_ridge, 0.125, pi / 2))**2
eighth_dark = abs(fresnel_field(x_groove, 0.125, pi / 2))**2
eighth_contrast = ((eighth_bright.mean() - eighth_dark.mean())
                   / (eighth_bright.mean() + eighth_dark.mean()))

# ---- wrong duty: the two-copy rule predicts three intensity levels ----
wrong_duty = 0.4
x_duty = np.array([0.2, 0.45, 0.7, 0.95])


def mask_value(x):
    return np.where(x % 1 < wrong_duty, 1j, 1.0)


two_copies = ((1 - 1j) * mask_value(x_duty)
              + (1 + 1j) * mask_value(x_duty + 0.5)) / 2
duty_field = fresnel_field(x_duty, 0.25, pi / 2, duty=wrong_duty)
assert np.max(abs(duty_field - two_copies)) < 3e-3
duty_levels = abs(duty_field)**2

# ---- unexpanded scalar propagation, all lengths in one common unit ----
SAMPLES = 2**15
order = np.rint(np.fft.fftfreq(SAMPLES, 1 / SAMPLES)).astype(int)
x_grid = (np.arange(SAMPLES) + 0.5) / SAMPLES
safe_order = np.where(order == 0, 1, order)
ridge_series = np.where(order == 0, 0.5,
                        (1 - (-1.0)**(order % 2)) / (2j * pi * safe_order))


def scalar_intensity(wavelength, period, gap, phi, sin_tilt=0.0):
    amplitude = (np.exp(1j * phi) - 1) * ridge_series
    amplitude[0] += 1
    direction = order * wavelength / period + sin_tilt
    axial = np.sqrt(1 - direction**2 + 0j)
    travel = np.exp(2j * pi * gap / wavelength * (axial - 1))
    centre_samples = np.exp(1j * pi * order / SAMPLES)
    field = np.fft.ifft(amplitude * travel * centre_samples) * SAMPLES
    return abs(field)**2


in_groove = x_grid > 0.5
leak_constant = (4 / pi**2 * (-gamma(-0.25) * np.cos(pi / 8) / 4)
                 * (pi / 8)**0.25)


def groove_mean(ratio):
    profile = scalar_intensity(ratio, 1.0, 1 / (2 * ratio), pi / 2)
    return profile[in_groove].mean()


# ---- worked example: silica mask, mercury i-line, proximity exposure ----
wavelength_nm = 365.0
period_um = 10.0
silica_index = 1.47      # rough
resist_index = 1.7       # rough
bandwidth_nm = 4.0       # rough, full width, taken as uniform
half_angle_deg = 0.1     # small for a mask aligner, taken as uniform
gap_error_um = 5.0       # too large; the darkest plane is slightly below nominal
etch_error = 0.05

wavelength_um = wavelength_nm / 1000
ratio = wavelength_um / period_um
talbot_um = 2 * period_um**2 / wavelength_um
gap_um = talbot_um / 4
etch_nm = wavelength_nm / (4 * (silica_index - 1))
photon_eV = const.h * const.c / (wavelength_nm * 1e-9) / const.e

# the same gap from the atomic-unit formula omega p^2 / (4 pi c)
bohr_um = const.physical_constants['Bohr radius'][0] * 1e6
hartree_eV = const.physical_constants['Hartree energy in eV'][0]
gap_bohr = ((photon_eV / hartree_eV) * (period_um / bohr_um)**2
            * const.alpha / (4 * pi))
assert abs(gap_bohr * bohr_um / gap_um - 1) < 1e-7

# leakage law: nearly paraxial case, then the example itself
small_ratio = 2e-4
small_leak = groove_mean(small_ratio)
small_law = leak_constant * np.sqrt(small_ratio)
example_leak = groove_mean(ratio)
example_law = leak_constant * np.sqrt(ratio)
assert abs(small_leak / small_law - 1) < 0.05       # discrete orders
assert abs(example_leak / example_law - 1) < 0.10   # few orders propagate

# tilted light shifts the pattern by gap * tan(tilt)
tilt = np.radians(half_angle_deg)
straight = scalar_intensity(wavelength_um, period_um, gap_um, pi / 2)
tilted = scalar_intensity(wavelength_um, period_um, gap_um, pi / 2, np.sin(tilt))
harmonic = np.exp(-2j * pi * x_grid)
shift_um = -np.angle(np.mean(tilted * harmonic)
                     / np.mean(straight * harmonic)) / (2 * pi) * period_um
assert abs(shift_um / (gap_um * np.tan(tilt)) - 1) < 0.01


def source_average(width_nm, half_angle, points=21):
    """Incoherent average over wavelength and tilt across the lines.

    Midpoint rule; with the default number of points the extremes of the
    bandwidth-only case are not fully converged.
    """
    nodes = (np.arange(points) + 0.5) / points * 2 - 1
    colours = wavelength_nm + width_nm / 2 * nodes if width_nm else [wavelength_nm]
    angles = half_angle * nodes if half_angle else [0.0]
    total = np.zeros(SAMPLES)
    for colour in colours:
        step = pi / 2 * wavelength_nm / colour
        for angle in angles:
            total += scalar_intensity(colour / 1000, period_um, gap_um,
                                      step, np.sin(angle))
    return total / (len(colours) * len(angles))


cases = {
    'ideal source, exact gap': straight,
    'gap too large': scalar_intensity(wavelength_um, period_um,
                                  gap_um + gap_error_um, pi / 2),
    'bandwidth': source_average(bandwidth_nm, 0.0),
    'source angle': source_average(0.0, tilt),
    'bandwidth and angle': source_average(bandwidth_nm, tilt),
}
central_groove = abs(x_grid - 0.75) < 0.125
central_ridge = abs(x_grid - 0.25) < 0.125

# echo: resist -> patterned mask face -> resist, one round trip, paraxial;
# reflection from the back face of the mask plate is left out
coarse = 1024
coarse_order = np.rint(np.fft.fftfreq(coarse, 1 / coarse)).astype(int)
quarter_phase = np.exp(-0.5j * pi * coarse_order**2)
ridge = (np.arange(coarse) + 0.5) / coarse < 0.5


def quarter_step(field):
    return np.fft.ifft(np.fft.fft(field) * quarter_phase)


echo_amplitude = ((silica_index - 1) / (silica_index + 1)
                  * (resist_index - 1) / (resist_index + 1))
relief_phase = 4 * pi * etch_nm / wavelength_nm
mask = np.where(ridge, 1j, 1.0)
relief = np.where(ridge, np.exp(-1j * relief_phase), 1.0)
direct = quarter_step(mask)
echo = echo_amplitude * quarter_step(relief * quarter_step(direct))
echo_dark = np.mean(abs(echo[~ridge])**2)
assert abs(echo_dark / (echo_amplitude**2 * (1 + np.cos(relief_phase))) - 1) < 1e-5
echo_ripple = np.mean(2 * abs(echo[ridge]) / abs(direct[ridge]))
coherence_um = wavelength_nm**2 / bandwidth_nm / 1000

# highest odd order whose non-paraxial phase error stays below pi/2
odd = np.arange(1, int(1 / ratio), 2)
phase_error = 2 * pi * gap_um / wavelength_um * (
    1 - (odd * ratio)**2 / 2 - np.sqrt(1 - (odd * ratio)**2))
last_good = odd[phase_error < pi / 2].max()
polarisation_loss = 1 - np.sqrt(1 - (last_good * ratio)**2)

print('TESTS OF THE PARAXIAL LAW (unit incident intensity)')
print(f'largest error, 7 planes x 3 phase steps: {largest_error:.1e}')
print(f'quarter plane, lowest bright intensity: {bright.min():.4f}')
print(f'quarter plane, highest dark intensity: {dark.max():.1e}')
print(f'quarter plane, mean intensity: {mean_intensity:.4f}')
print(f'one-eighth plane, contrast: {eighth_contrast:.4f}')
print(f'power in zero order: {abs((1 + 1j) / 2)**2:.3f}')
print(f'power in each first order: {abs((1j - 1) * ridge_series[1])**2:.4f}')
print(f'wrong duty used in test: {wrong_duty:.2f}')
print('its intensities at x/p = 0.20, 0.45, 0.70, 0.95:')
print('  ' + ', '.join(f'{value:.3f}' for value in duty_levels))
print('NON-PARAXIAL LEAKAGE (mean intensity over dark half)')
print(f'coefficient of sqrt(wavelength/period): {leak_constant:.4f}')
print(f'wavelength/period = {small_ratio:.4f}: '
      f'computed {small_leak:.5f}, law {small_law:.5f}')
print(f'wavelength/period = {ratio:.4f}: '
      f'computed {example_leak:.4f}, law {example_law:.4f}')
print('WORKED EXAMPLE')
print(f'wavelength: {wavelength_nm:.0f} nm')
print(f'photon energy: {photon_eV:.3f} eV')
print(f'mask period: {period_um:.1f} um')
print(f'silica index (rough): {silica_index:.2f}')
print(f'resist index (rough): {resist_index:.2f}')
print(f'etch depth for pi/2: {etch_nm:.1f} nm')
print(f'full Talbot distance: {talbot_um:.1f} um')
print(f'exposure gap, one quarter: {gap_um:.1f} um = {gap_bohr:.4e} bohr')
print('NEGLECTED EFFECTS')
print(f'gap error: {gap_error_um:.1f} um')
print(f'bandwidth, full width: {bandwidth_nm:.1f} nm')
print(f'source half-angle, across the lines only: {half_angle_deg:.2f} degree')
print(f'pattern shift at that angle: {shift_um:.3f} um')
print('columns (scalar model): mean over dark half; highest in central half of dark line;')
print('lowest in central half of bright line; width above intensity 1 (um)')
for label, profile in cases.items():
    print(f'{label}: {profile[in_groove].mean():.4f}; '
          f'{profile[central_groove].max():.4f}; '
          f'{profile[central_ridge].min():.3f}; '
          f'{np.mean(profile > 1) * period_um:.2f}')
print(f'etch depth error: {100 * etch_error:.0f} %')
print(f'dark intensity it causes in the paraxial image: {1 - np.sin(pi / 2 * (1 + etch_error)):.4f}')
print(f'highest order with phase error below pi/2: {last_good}')
print(f'its loss of in-plane field overlap with the zero order, 1-cos: {polarisation_loss:.4f}')
print(f'etch depth / gap: {etch_nm / 1000 / gap_um:.5f}')
print(f'echo amplitude, resist and mask: {echo_amplitude:.4f}')
print(f'echo intensity in dark lines: {echo_dark:.4f}')
print(f'bright-line ripple if coherent: +/-{100 * echo_ripple:.1f} %')
print(f'coherence length: {coherence_um:.1f} um')
print(f'echo extra path: {2 * gap_um:.1f} um')
print('success')
```

Output:

```
TESTS OF THE PARAXIAL LAW (unit incident intensity)
largest error, 7 planes x 3 phase steps: 8.4e-04
quarter plane, lowest bright intensity: 1.9998
quarter plane, highest dark intensity: 9.6e-09
quarter plane, mean intensity: 1.0000
one-eighth plane, contrast: 0.7071
power in zero order: 0.500
power in each first order: 0.2026
wrong duty used in test: 0.40
its intensities at x/p = 0.20, 0.45, 0.70, 0.95:
  2.000, 1.000, 0.000, 1.000
NON-PARAXIAL LEAKAGE (mean intensity over dark half)
coefficient of sqrt(wavelength/period): 0.3632
wavelength/period = 0.0002: computed 0.00512, law 0.00514
wavelength/period = 0.0365: computed 0.0678, law 0.0694
WORKED EXAMPLE
wavelength: 365 nm
photon energy: 3.397 eV
mask period: 10.0 um
silica index (rough): 1.47
resist index (rough): 1.70
etch depth for pi/2: 194.1 nm
full Talbot distance: 547.9 um
exposure gap, one quarter: 137.0 um = 2.5887e+06 bohr
NEGLECTED EFFECTS
gap error: 5.0 um
bandwidth, full width: 4.0 nm
source half-angle, across the lines only: 0.10 degree
pattern shift at that angle: 0.239 um
columns (scalar model): mean over dark half; highest in central half of dark line;
lowest in central half of bright line; width above intensity 1 (um)
ideal source, exact gap: 0.0678; 0.1127; 1.423; 4.58
gap too large: 0.1402; 0.1107; 1.719; 4.22
bandwidth: 0.0683; 0.0917; 1.763; 4.56
source angle: 0.0749; 0.0456; 1.818; 4.59
bandwidth and angle: 0.0746; 0.0436; 1.822; 4.59
etch depth error: 5 %
dark intensity it causes in the paraxial image: 0.0031
highest order with phase error below pi/2: 7
its loss of in-plane field overlap with the zero order, 1-cos: 0.0332
etch depth / gap: 0.00142
echo amplitude, resist and mask: 0.0493
echo intensity in dark lines: 0.0047
bright-line ripple if coherent: +/-2.0 %
coherence length: 33.3 um
echo extra path: 274.0 um
success
```
